\section*{Direct RPA error of minus K/2 in dissociating minimal-basis H2+}

In a minimal basis, inversion symmetry leaves the single electron of H$_2^+$ one even orbital $g$, which it occupies, and one odd orbital $u$, which is empty. The only excitation that moves charge is $g\to u$. Direct RPA (the random-phase approximation without exchange in the response) can then draw on just two energies: the orbital gap $\Delta$ and the Coulomb self-repulsion $K$ of the transition density $gu$. On dimensional grounds its correlation energy must have the form
\begin{equation}
E_c=K\,f(\Delta/K),
\end{equation}
with $f$ a pure function. When the protons separate, $g$ and $u$ become degenerate while $K$ stays finite. If $f(0)$ is finite and not zero, a spurious energy proportional to $K$ survives at infinite separation. The calculation below gives $f(0)=-\tfrac12$.

Atomic units are used, with energies in hartree and the proton separation $R$ in bohr. Let $a$ and $b$ be real, normalised 1s functions on the two protons, with overlap $S=\langle a|b\rangle$. The electron has spin up. The normalised symmetry orbitals are
\begin{equation}
g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}} .
\end{equation}
Coulomb integrals are written in charge-cloud notation,
\begin{equation}
(pq|rs)=\iint \frac{p(\mathbf r)q(\mathbf r)\,r(\mathbf r')s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',\qquad K=(gu|gu).
\end{equation}

Let $h$ be the kinetic energy plus the attraction to both protons. For one electron the Hartree energy $\tfrac12(gg|gg)$ and the exchange energy $-\tfrac12(gg|gg)$ cancel, so the reference energy is $h_{gg}+1/R$. Since $h$ cannot mix $g$ with $u$, and $g$ is the lower of the two, this is the exact ground-state energy within the basis. The exact correlation energy is therefore zero, and any non-zero $E_c$ is an error.

The RPA energy follows from the adiabatic connection. Scale the electron repulsion $V_{ee}$ by $\alpha$, from 0 to 1, and adjust a local potential $v_\alpha$ so that the density $n$ does not change. The Hellmann--Feynman theorem gives $dE_\alpha/d\alpha=\langle V_{ee}\rangle_\alpha+\int n\,\partial_\alpha v_\alpha\,d\mathbf r$. Because $n$ is fixed, the last term integrates to $\int n(v_1-v_0)\,d\mathbf r$, which replaces $v_0$ by the true external potential in the non-interacting energy. Subtracting the reference energy, which contains $\langle V_{ee}\rangle_0$, leaves
\begin{equation}
E_c=\int_0^1\!d\alpha\,\bigl[\langle V_{ee}\rangle_\alpha-\langle V_{ee}\rangle_0\bigr].
\end{equation}
In $\langle V_{ee}\rangle_\alpha$ the parts that depend on the density alone drop out of the difference. What remains is half the Coulomb energy of the density fluctuations $\langle\delta\hat n(\mathbf r)\,\delta\hat n(\mathbf r')\rangle_\alpha$.

These fluctuations are contained in the density response. For excitation energies $\Omega_m$ and real transition densities $\rho_m$, perturbation theory at imaginary frequency gives
\begin{equation}
\chi(\mathbf r,\mathbf r';i\omega)=\sum_m\Bigl[\frac{1}{i\omega-\Omega_m}-\frac{1}{i\omega+\Omega_m}\Bigr]\rho_m(\mathbf r)\rho_m(\mathbf r')
=-\sum_m\frac{2\Omega_m}{\Omega_m^2+\omega^2}\,\rho_m(\mathbf r)\rho_m(\mathbf r').
\end{equation}
Since $\int_0^\infty 2\Omega_m/(\Omega_m^2+\omega^2)\,d\omega=\pi$, and since closure gives $\langle\delta\hat n\,\delta\hat n'\rangle=\sum_m\rho_m\rho_m'$, the fluctuation equals $-\pi^{-1}\int_0^\infty\chi\,d\omega$. With $v$ the Coulomb interaction and Tr the integration over both positions,
\begin{equation}
E_c=-\frac1{2\pi}\int_0^1\!d\alpha\int_0^\infty\!d\omega\;\mathrm{Tr}\,\bigl\{v[\chi_\alpha(i\omega)-\chi_0(i\omega)]\bigr\}.
\label{acfd}
\end{equation}
With a Hartree--Fock reference, the same expression, evaluated with Hartree--Fock orbital energies, is taken as the definition of the direct RPA correlation energy.

Here $\chi_0=-c(\omega)\rho(\mathbf r)\rho(\mathbf r')$, with $\rho=gu$ and $c=2\Delta/(\Delta^2+\omega^2)$. There is no factor of two for spin, because the spin-down channel is empty; a spin flip has no transition density and does not contribute. Direct RPA takes the response from the Dyson equation with the bare Coulomb interaction as its whole kernel, $\chi_\alpha=\chi_0+\alpha\chi_0v\chi_\alpha$. Its solution has the form $\chi_\alpha=-c_\alpha\rho\rho'$. Inserting this, and using $\mathrm{Tr}(v\rho\rho')=K$, gives $-c_\alpha=-c+\alpha K c\,c_\alpha$, so that
\begin{equation}
c_\alpha=\frac{c}{1+\alpha Kc}=\frac{2\Delta}{\Omega_\alpha^2+\omega^2},\qquad \Omega_\alpha^2=\Delta^2+2\alpha K\Delta .
\end{equation}
The frequency integral is $\int_0^\infty c_\alpha\,d\omega=\pi\Delta/\Omega_\alpha$, and it equals $\pi$ at $\alpha=0$. Equation (\ref{acfd}) becomes
\begin{equation}
E_c=\frac K2\int_0^1\!d\alpha\,(F_\alpha-1),\qquad F_\alpha=\frac{\Delta}{\Omega_\alpha}.
\label{coupling}
\end{equation}
Differentiating $\Omega_\alpha^2$ gives $d\Omega_\alpha/d\alpha=K\Delta/\Omega_\alpha=KF_\alpha$. The first term therefore integrates to $\tfrac12(\Omega_1-\Omega_0)$, where $\Omega_0=\Delta$, and
\begin{equation}
\boxed{\,E_c=\tfrac12\Bigl[\sqrt{\Delta(\Delta+2K)}-\Delta-K\Bigr].\,}
\label{main}
\end{equation}

The matrix form of RPA leads to the same place. With $A=\Delta+K$ and $B=K$, its equations for the amplitudes $x$ and $y$ are $Ax+By=\Omega x$ and $Bx+Ay=-\Omega y$. Their sum is $(A+B)(x+y)=\Omega(x-y)$ and their difference is $(A-B)(x-y)=\Omega(x+y)$. Multiplying the two gives $\Omega^2=(A-B)(A+B)=\Delta(\Delta+2K)$, and (\ref{main}) is $\tfrac12(\Omega-A)$.

In terms of $t=\Delta/K$, the function sought at the start is $f(t)=\tfrac12[\sqrt{t^2+2t}-t-1]$. For a large gap, $\sqrt{t^2+2t}=t+1-1/(2t)+\dots$, and the leading term is
\begin{equation}
E_c\simeq-\frac{K^2}{4\Delta}\qquad(\Delta\gg K),
\end{equation}
the direct second-order energy. It diverges as the gap closes. The RPA expression stays finite instead, because the square root vanishes with $\Delta$:
\begin{equation}
E_c\to-\frac K2\qquad(\Delta/K\to0).
\end{equation}
For $K>0$ and $\Delta>0$ the root lies between $\Delta$ and $\Delta+K$, so $-K/2<E_c<0$. Resummation has removed the divergence, but the finite result is still wrong.

It remains to show that stretching the ion closes the gap without destroying $K$. The product of the orbitals is
\begin{equation}
\rho=gu=\frac{a^2-b^2}{2\sqrt{1-S^2}} .
\end{equation}
Define $U=(aa|aa)=(bb|bb)$ and $V=(aa|bb)$. The self-repulsion of $a^2-b^2$ is $2U-2V$, and hence
\begin{equation}
K=\frac{2U-2V}{4(1-S^2)}=\frac{U-V}{2(1-S^2)} .
\end{equation}
At large $R$ the overlap vanishes. The two spherical clouds then repel like point charges, so $V\to1/R$ and $K\to U/2$.

The gap depends on the reference. In exact Kohn--Sham theory a single electron feels no net potential from itself, apart from a constant, so the orbital energies are those of $h$. With $h_{gg}=(h_{aa}+h_{ab})/(1+S)$ and $h_{uu}=(h_{aa}-h_{ab})/(1-S)$,
\begin{equation}
\Delta_{\rm KS}=h_{uu}-h_{gg}=\frac{(h_{aa}-h_{ab})(1+S)-(h_{aa}+h_{ab})(1-S)}{1-S^2}=\frac{2(Sh_{aa}-h_{ab})}{1-S^2}.
\end{equation}
Both $S$ and $h_{ab}$ require $a$ and $b$ to overlap, so this gap vanishes as tunnelling between the protons dies out.

In Hartree--Fock theory the occupied level is again $h_{gg}$, but the empty orbital feels the electron in $g$: $\varepsilon_u=h_{uu}+(gg|uu)-K$. With $X=(ab|ab)$, the cross terms between $a^2+b^2$ and $ab$ cancel in
\begin{equation}
(gg|uu)=\frac{(a^2+b^2+2ab\,|\,a^2+b^2-2ab)}{4(1-S^2)}=\frac{2U+2V-4X}{4(1-S^2)} .
\end{equation}
Subtracting $K=(2U-2V)/[4(1-S^2)]$ leaves
\begin{equation}
\Delta_{\rm HF}=\Delta_{\rm KS}+\frac{V-X}{1-S^2}\;\longrightarrow\;\frac1R .
\end{equation}
This gap also closes, but only as fast as the Coulomb repulsion between distant clouds.

The two references therefore approach the same limit at very different rates. Once the overlap terms are negligible, $2K=U-1/R$. With the Hartree--Fock gap $1/R$ this makes $\Delta+2K=U$, and (\ref{main}) gives
\begin{equation}
E_c^{\rm HF}\simeq\frac12\Bigl[\sqrt{\frac UR}-\frac1R-\frac U2+\frac1{2R}\Bigr]=-\frac U4+\frac12\sqrt{\frac UR}-\frac1{4R}.
\label{hf}
\end{equation}
With the Kohn--Sham gap set to zero,
\begin{equation}
E_c^{\rm KS}\simeq-\frac K2=-\frac U4+\frac1{4R}.
\label{ks}
\end{equation}
The leading correction from a small remaining gap is $+\tfrac12\sqrt{2K\Delta_{\rm KS}}$. In both cases the limit is $-U/4$.

Now compare with the separated fragments. In the stretched ion $h_{gg}\to h_{aa}$, which is the energy $E_{\rm H}$ of the atom in this basis plus the attraction $-1/R$ to the distant proton. The nuclear repulsion $+1/R$ cancels that attraction, so the reference energy tends to $E_{\rm H}$, as it should. The isolated atom has one spatial orbital, filled by the spin-up electron. With no empty spin-up orbital, $\chi_0=0$ and $E_c=0$; the bare proton contributes nothing. Hence
\begin{equation}
E_{\rm RPA}({\rm H}_2^+)-E_{\rm RPA}({\rm H}+{\rm H}^+)\;\longrightarrow\;-\frac U4\qquad(R\to\infty).
\end{equation}

Equation (\ref{coupling}) shows where this energy comes from. Let $l=(g+u)/\sqrt2$ and $r=(g-u)/\sqrt2$ be the left and right orbitals, and let $\hat q=|l\rangle\langle l|-|r\rangle\langle r|=|g\rangle\langle u|+|u\rangle\langle g|$ record in which of the two the electron is found. These orbitals become confined to separate protons as the overlap vanishes; at short distance each has a tail on the other side. The mean of $\hat q$ in the state $g$ is zero, but within the basis $\hat q^2=1$: a measurement finds the single electron wholly in $l$ or wholly in $r$. The operator $\hat q$ multiplies $\rho$ in the density operator, so $F_\alpha$ is the RPA value of $\langle\hat q^2\rangle$ at coupling $\alpha$. The true value is 1 at every coupling, since one electron has nothing to interact with.

Direct RPA instead lets the fluctuation repel itself. The cost is measured by $\alpha K$, and $F_\alpha$ depends only on its ratio to the gap $\Delta$. As $\Delta\to0$, $F_\alpha=(1+2\alpha K/\Delta)^{-1/2}$ tends to zero at every fixed $\alpha>0$. The approximation describes half an electron held on each proton without fluctuation. Within the two-function basis, the repulsion in the reference state has three parts: the Hartree energy $\tfrac12(gg|gg)$, the fluctuation energy $K/2$, and a self term that removes the interaction of the electron with itself. Exchange is the sum of the last two, so the self term equals $-\tfrac12(gg|gg)-K/2$, and the three parts add to zero. (In a larger basis each further empty orbital $p$ adds $\tfrac12(gp|gp)$ to the fluctuation energy and subtracts it from the self term; their sum remains $-\tfrac12(gg|gg)$.) In the limit $\Delta/K\to0$, direct RPA loses the whole fluctuation energy and keeps the other two parts; at a finite gap it retains the fraction $F_\alpha$. The net repulsion energy of one electron then becomes $-K/2$ instead of zero. In the Kohn--Sham case the cure can be read from the Dyson equation: the true response satisfies $\chi_\alpha=\chi_0$, so an exact exchange--correlation kernel must contribute $-\alpha K$ in this transition and cancel the Coulomb term.

Within the two-function basis, the failure belongs to the delocalised determinant. If the electron is placed in $l$, with $r$ empty, the reference energy rises by $h_{ll}-h_{gg}=\tfrac12\Delta_{\rm KS}$, which vanishes at large $R$. The transition density is now $lr$, a product of functions on different protons, and its self-repulsion $K_{lr}$ vanishes with the overlap. The orbital $l$ is stationary apart from the coupling $h_{lr}=-\tfrac12\Delta_{\rm KS}$, which also vanishes. Since $h_{ll}=h_{rr}$, the gap is $(ll|rr)-K_{lr}\to1/R$ with Hartree--Fock levels and zero with the levels of $h$. For any non-negative gap (\ref{main}) lies between $-K_{lr}/2$ and zero, so $E_c\to0$. Two states whose energies should agree at dissociation are thus separated by $U/4$ in direct RPA.

For numbers, take $a$ and $b$ to be six-Gaussian representations of a Slater 1s function with exponent 1. Then $U=0.6250$ and $E_{\rm H}=-0.4998$ hartree. The limiting error is
\begin{equation}
-\frac U4=-\frac{0.6250}{4}=-0.1562\ \text{hartree}=-4.25\ \text{eV},
\end{equation}
and the ion tends to $-0.6561$ hartree.

At $R=10$ bohr, $K=0.2625$ hartree. The Hartree--Fock gap is $0.1006$ hartree, and (\ref{main}) gives
\begin{equation}
E_c^{\rm HF}=\tfrac12\bigl[\sqrt{0.1006\times0.6256}-0.1006-0.2625\bigr]=-0.0561\ \text{hartree}.
\end{equation}
The Kohn--Sham gap is $0.000598$ hartree, so the root is $\sqrt{0.000598\times0.5256}=0.0177$ hartree and
\begin{equation}
E_c^{\rm KS}=\tfrac12[0.0177-0.0006-0.2625]=-0.1227\ \text{hartree}.
\end{equation}
At the same distance the direct second-order energy with the Hartree--Fock gap is already $-0.171$ hartree, and at $1000$ bohr it is $-24.3$ hartree.

The total energies relative to the atom plus a proton, in hartree, are:
\begin{center}
\begin{tabular}{rcc}
$R$ (bohr) & HF reference & KS reference\\
2 & $-0.0601$ & $-0.0646$\\
4 & $-0.0557$ & $-0.0753$\\
10 & $-0.0564$ & $-0.1230$\\
20 & $-0.0804$ & $-0.1437$
\end{tabular}
\end{center}
Neither column rises towards zero as a dissociation curve should. With the Kohn--Sham reference the energy falls from each listed distance to the next. With Hartree--Fock the value is higher at 4 bohr than at 2, because the reference loses $0.0169$ hartree of binding while $|E_c|$ grows by only $0.0125$. It is lower at 10 bohr than at 4, because the loss of $0.0366$ hartree is outweighed by a growth of $0.0373$. These four distances do not resolve the shape of either curve between them.

The Hartree--Fock approach to the limit is slow. At $1000$ bohr, (\ref{hf}) gives $-0.15625+0.01250-0.00025=-0.1440$ hartree, still about $0.012$ hartree above the limit. The fluctuation factor $F_1$ is then $0.040$ instead of 1. For the localised determinant at $20$ bohr, $K_{lr}$ is about $6\times10^{-16}$ hartree, and the computed correlation energy is zero to machine precision. The numerical check checks (\ref{main}) against matrix diagonalization and, at selected distances, against a double quadrature of (\ref{acfd}).

The value $-U/4$ rests on three conditions: a symmetric determinant, a closing gap and one fixed function per atom. If the gap remains finite, (\ref{main}) stays above $-K/2$. In a larger basis the atom acquires empty spin-up orbitals and can have a spurious direct RPA energy of its own, which must be subtracted in the comparison. The number $4.25$ eV is therefore the error of this minimal-basis model, not a complete-basis RPA result. In the cc-pVQZ basis, with the atomic term subtracted, the error at dissociation is about $4.0$ eV with the Kohn--Sham reference and about $4.1$ eV with Hartree--Fock: the effect survives at nearly the same size, but the two references no longer share one limit.

\section*{Values computed for the example and the checks}
\begin{verbatim}
H atom energy, minimal basis: -0.499827 hartree
U = (aa|aa): 0.624999 hartree
Limit of K = U/2: 0.312499 hartree
Limit of E_c = -U/4: -0.156250 hartree = -4.2518 eV
Limit of ion RPA total energy: -0.656077 hartree
HF reference: R in bohr, all energies in hartree
R | gap | K | E_c | E_total - E(H+proton)
2 | 7.617e-01 | 0.151679 | -0.006341 | -0.060146
4 | 3.326e-01 | 0.195734 | -0.018798 | -0.055687
10 | 1.006e-01 | 0.262500 | -0.056116 | -0.056414
20 | 5.000e-02 | 0.287499 | -0.080361 | -0.080361
100 | 1.000e-02 | 0.307499 | -0.119221 | -0.119221
1000 | 1.000e-03 | 0.311999 | -0.144000 | -0.144000
1000000 | 1.000e-06 | 0.312499 | -0.155855 | -0.155855
KS reference: R in bohr, all energies in hartree
R | gap | K | E_c | E_total - E(H+proton)
2 | 3.931e-01 | 0.151679 | -0.010771 | -0.064576
4 | 9.203e-02 | 0.195734 | -0.038410 | -0.075299
10 | 5.976e-04 | 0.262500 | -0.122688 | -0.122986
20 | 3.243e-08 | 0.287499 | -0.143681 | -0.143681
Quadrature E_c, HF, R=2 bohr: -0.006341 hartree
Quadrature E_c, HF, R=10 bohr: -0.056116 hartree
Quadrature E_c, KS, R=2 bohr: -0.010771 hartree
KS large-R law at R=20 bohr: -0.143750 hartree
Direct second order, HF, R=2 bohr: -0.007551 hartree
Direct second order, HF, R=10 bohr: -0.171244 hartree
Direct second order, HF, R=100 bohr: -2.363897 hartree
Direct second order, HF, R=1000 bohr: -24.335907 hartree
RPA fluctuation factor, HF, R=2 bohr: 0.845672 (no unit)
RPA fluctuation factor, HF, R=10 bohr: 0.401000 (no unit)
RPA fluctuation factor, HF, R=100 bohr: 0.126491 (no unit)
RPA fluctuation factor, HF, R=1000 bohr: 0.040000 (no unit)
RPA fluctuation factor, HF, R=1000000 bohr: 0.001265 (no unit)
Exact fluctuation factor: 1.000000 (no unit)
Localised, R=20 bohr: gap 0.050000 hartree
Localised, R=20 bohr: K 6.24e-16 hartree
Localised, R=20 bohr: |E_c| 0.0e+00 hartree
Localised minus symmetric reference energy, R=20 bohr: 1.62e-08 hartree
\end{verbatim}

The molecular numbers use the small basis STO-6G and are not converged values.
